\section*{Question and conventions}

A flat, circular light-emitting diode (LED) of radius $r_s$ faces a coaxial multimode fibre of core radius $a\ge r_s$. Find the fraction $\eta$ of its emitted power that becomes guided, for a step-index core and for a graded core. Then find the largest factor by which lossless optics between source and fibre can raise $\eta$. Obtain the results by two methods, apply them to the LED and fibre below, and state what each method assumes.

The source is Lambertian: its radiance $B$ in air (power per projected area and solid angle, both polarisations together) is the same at every point of the disc and in every forward direction. The air gap is so thin that the sideways shift of rays across it is set to zero, and the fibre face reflects nothing. The core index $n(r)$ and the uniform cladding index $n_2$ obey
\begin{equation}
n^2(r)=n_1^2-\mathrm{NA}_0^2\left(\frac{r}{a}\right)^{g}\quad(r\le a),\qquad n_2^2=n_1^2-\mathrm{NA}_0^2 ,
\label{profile}
\end{equation}
with profile exponent $g>0$ and axial numerical aperture $\mathrm{NA}_0<1$. A step-index core has $n=n_1$ for all $r<a$, and its numerical aperture is written $\mathrm{NA}$. Angles $\theta$ are measured in air from the fibre axis.

\section*{Part (a): derivation by rays and radiance [8 marks]}

\textbf{Emitted power.} One surface element sends into a cone of half-angle $\theta_c$ the power per area
\begin{equation}
\int_0^{\theta_c}B\cos\theta\;2\pi\sin\theta\,d\theta=\pi B\sin^2\theta_c .
\label{cone}
\end{equation}
With $\theta_c=\pi/2$ and the disc area $\pi r_s^2$, the total emitted power is
\begin{equation}
P_s=\pi^2Br_s^2 .
\label{ps}
\end{equation}

\textbf{Local acceptance.} A ray that enters at radius $r$ has the internal angle $\theta'$ to the axis, and Snell's law gives $\sin\theta=n(r)\sin\theta'$. Because the index does not vary along the fibre, the quantity $n\cos\theta'$ is conserved along the ray. A ray with $n\cos\theta'>n_2$ cannot propagate in the cladding and counts as guided; all other rays count as lost. The condition is
\begin{equation}
\sin^2\theta=n^2(r)-n^2(r)\cos^2\theta'<n^2(r)-n_2^2 .
\end{equation}
Inserting Eq.~\eqref{profile} gives the local numerical aperture
\begin{equation}
\sin^2\theta_c(r)=\mathrm{NA}_0^2\left[1-\left(\frac{r}{a}\right)^g\right].
\label{localna}
\end{equation}

\textbf{Sum over the disc.} Equations \eqref{cone} and \eqref{localna} give the guided power
\begin{equation}
P=\int_0^{r_s}\pi B\,\mathrm{NA}_0^2\left[1-\left(\frac{r}{a}\right)^g\right]2\pi r\,dr
=\pi^2B\,\mathrm{NA}_0^2\left[r_s^2-\frac{2}{g+2}\,\frac{r_s^{g+2}}{a^g}\right].
\end{equation}
Division by Eq.~\eqref{ps} yields
\begin{equation}
\boxed{\;\eta=\mathrm{NA}_0^2\left[1-\frac{2}{g+2}\left(\frac{r_s}{a}\right)^g\right]\quad\text{(graded)}\;}
\label{eta}
\end{equation}
In a step-index core the acceptance is $\sin^2\theta_c=\mathrm{NA}^2$ at every $r<a$, so the same integral gives
\begin{equation}
\boxed{\;\eta=\mathrm{NA}^2\quad\text{(step index)}\;}
\label{step}
\end{equation}

\textbf{Limit for a lens.} In lossless passive optics between two regions of air, radiance is conserved along a ray. No ray at the fibre face can therefore carry more than $B$. At best, the whole core is lit with radiance $B$ within each local acceptance cone. Replacing the upper limit $r_s$ by $a$ in the power integral gives
\begin{equation}
\eta_{\rm lens}\le\left(\frac{a}{r_s}\right)^2\frac{g}{g+2}\,\mathrm{NA}_0^2 .
\label{lens}
\end{equation}
Energy conservation adds $\eta_{\rm lens}\le1$. Dividing Eq.~\eqref{lens} by Eq.~\eqref{eta} bounds the gain $G=\eta_{\rm lens}/\eta$ for the graded core:
\begin{equation}
G\le\left(\frac{a}{r_s}\right)^2\frac{g/(g+2)}{1-\dfrac{2}{g+2}\left(\dfrac{r_s}{a}\right)^g}\le\left(\frac{a}{r_s}\right)^2 .
\label{gain}
\end{equation}
The last step holds because $(r_s/a)^g\le1$ makes the denominator at least $g/(g+2)$. For a step-index core the full cone is accepted over the whole core area, and the bound is $G\le(a/r_s)^2$.

The first bound in Eq.~\eqref{gain} is reached by a lossless lens system, telecentric on both sides, that obeys the Abbe sine condition and magnifies the source to radius $a$. A ray leaving the source at $\theta_s$ then arrives with $\sin\theta=(r_s/a)\sin\theta_s$. To fill the widest acceptance cone, the lens must collect rays up to
\begin{equation}
\sin\theta_s=\frac{a}{r_s}\,\mathrm{NA}_0 ,
\label{collect}
\end{equation}
which is possible if the right-hand side does not exceed 1.

\section*{Part (b): derivation by guided modes [8 marks]}

\textbf{Power given to one mode.} Let $\lambda$ be the vacuum wavelength and $k=2\pi/\lambda$. Consider one polarisation, with a scalar field $E$ scaled so that the power in a normalised wave $\psi$ is the squared modulus of its amplitude $\int\psi^*E\,dA$. The source is spatially incoherent:
\begin{equation}
\langle E^*(\mathbf r)E(\mathbf r')\rangle=C\,\delta(\mathbf r-\mathbf r')\quad\text{on the disc } S .
\end{equation}
The mean power received by a wave $\psi_m$ with $\int|\psi_m|^2dA=1$ is then
\begin{equation}
P_m=C\int_S|\psi_m|^2\,dA .
\label{pm}
\end{equation}

The constant $C$ follows from emission into free space. Let $\mathbf p$ be the transverse wave vector divided by $k$, so that $|\mathbf p|=\sin\theta$ and $\cos\theta\,d\Omega=d^2p$. A large area $A_0$ supports $A_0\,d^2p/\lambda^2$ plane waves in the range $d^2p$, each with $|\psi|^2=1/A_0$. By Eq.~\eqref{pm} they receive $C\pi r_s^2\,d^2p/\lambda^2$ in total. Half the radiance belongs to each polarisation, so this power equals $(B/2)\pi r_s^2\,d^2p$. Hence
\begin{equation}
C=\frac{B\lambda^2}{2}.
\label{c}
\end{equation}

\textbf{Mode groups.} A mode with effective index $n_{\rm eff}$ is labelled by $u=n_1^2-n_{\rm eff}^2$. In the core, the scalar wave equation reads
\begin{equation}
-\frac{1}{k^2}\nabla_t^2\psi+\mathrm{NA}_0^2\left(\frac{r}{a}\right)^g\psi=u\,\psi .
\end{equation}
Guided modes have $n_{\rm eff}>n_2$, which means $0<u<\mathrm{NA}_0^2$. For many modes, the local form of Weyl's law replaces the sum over modes by an integral over $\mathbf p$ with density $1/\lambda^2$. The modes between $u$ and $u+du$ have the summed intensity
\begin{equation}
\sum_{du}|\psi_m|^2=\frac{du}{\lambda^2}\int\delta\!\left(p^2+\mathrm{NA}_0^2\left(\frac{r}{a}\right)^g-u\right)d^2p=\frac{\pi}{\lambda^2}\,du
\label{flat}
\end{equation}
where the classical motion is allowed, and zero elsewhere. The integral equals $\pi$ because $d^2p=\pi\,d(p^2)$ after integration over the azimuth. Each group therefore fills a disc uniformly, with radius
\begin{equation}
R(u)=a\left(\frac{u}{\mathrm{NA}_0^2}\right)^{1/g}.
\end{equation}

\textbf{Sum over groups.} The overlap of a group's disc with the source has the area $\pi\min(R^2,r_s^2)$. From Eqs.~\eqref{pm}, \eqref{c} and \eqref{flat}, with a factor 2 for the polarisations,
\begin{equation}
P=2\,\frac{B\lambda^2}{2}\int_0^{\mathrm{NA}_0^2}\frac{\pi}{\lambda^2}\,\pi\min(R^2,r_s^2)\,du .
\end{equation}
The wavelength cancels. Put $v=u/\mathrm{NA}_0^2$ and $x=r_s/a$; the two radii are equal at $v=x^g$. Division by $P_s=\pi^2Br_s^2$ gives
\begin{equation}
\eta=\mathrm{NA}_0^2\left[\frac{1}{x^2}\int_0^{x^g}v^{2/g}\,dv+\int_{x^g}^{1}dv\right].
\end{equation}
The first term in the bracket is $\frac{g}{g+2}x^g$ and the second is $1-x^g$. Their sum is $1-\frac{2}{g+2}x^g$, which is Eq.~\eqref{eta}. In a step-index core each group fills the disc of radius $a$, so $\min(R^2,r_s^2)=r_s^2$ for every $u$, and Eq.~\eqref{step} follows.

\textbf{Limit for a lens.} Trace each guided mode back through the lossless optics to the source plane. Its norm there is at most 1, so Eq.~\eqref{pm} allows it no more than $C$. The number of modes per polarisation is
\begin{equation}
N=\int_0^{\mathrm{NA}_0^2}\frac{\pi}{\lambda^2}\,\pi R^2(u)\,du=\frac{\pi^2a^2\,\mathrm{NA}_0^2}{\lambda^2}\,\frac{g}{g+2}.
\label{modes}
\end{equation}
The guided power is at most $2NC=NB\lambda^2$. Division by $P_s$ reproduces Eq.~\eqref{lens}, and with it Eq.~\eqref{gain}.

\section*{Part (c): numerical answer [4 marks]}

The fibre has a graded silica core of diameter 62.5 $\mu$m and $\mathrm{NA}_0=0.275$. The AlGaAs surface emitter of Burrus type works at 850 nm. It is modelled with an assumed source diameter of 40 $\mu$m and an assumed emitted power of 5 mW; the profile exponent is assumed to be $g=2$. The results belong to this model.

The radius ratio is $r_s/a=0.640$. Equation \eqref{eta} gives
\begin{equation}
\eta=6.01\,\%,\qquad P=\eta P_s=0.301\ \text{mW}.
\end{equation}
A step-index core with the same radius and numerical aperture accepts 7.56\,\%.

For the lens, Eq.~\eqref{lens} gives $\eta_{\rm lens}\le 9.23\,\%$, a gain of at most 1.54. The corresponding step-index limit is $(a/r_s)^2=2.44$. With the imaging lens of part (a), reaching either limit requires, by Eq.~\eqref{collect}, collection up to $\sin\theta_s=0.430$, which is below 1. Equation \eqref{modes} gives $N\approx 504$ modes per polarisation.

\section*{Part (d): what each route assumes [4 marks]}

\textbf{Both routes} assume a uniform Lambertian disc, coaxial alignment, $r_s\le a$, no lateral shift in the gap, no reflection at the fibre face, and the index profile of Eq.~\eqref{profile}. Both count as coupled the light with an effective index above $n_2$. The lens limit further assumes lossless passive optics with air on both sides.

\textbf{The ray route} assumes geometrical optics: Snell's law at the face, conservation of $n\cos\theta'$ inside the fibre, and conservation of radiance through the lens. It needs no wavelength and no count of modes.

\textbf{The mode route} assumes a scalar wave equation with two equivalent polarisations and a source field that is delta-correlated when projected on the guided modes. It also assumes enough modes for Weyl's law to replace the sum over modes by an integral. It needs neither a local acceptance cone nor ray tracing.